# Linear Radiative Friction Between Parallel Plates from the Doppler Shift: a numerical check

```python
"""Linear friction between parallel plates sliding slowly across a vacuum gap.

Result under test (equal plate temperatures, stress = -friction * velocity):
  friction = hbar * Int dw/2pi (-dn/dw) Int d2k/(2pi)^2 kx^2 * transmission
n: Bose occupation, w: angular frequency, k: wavevector along the plates,
kx: its component along the motion, kappa: decay constant in the gap,
transmission: the same evanescent transmission that carries heat.
Fields vary as exp(-i w t). SI units are used inside, except in the
microscopic chain model, which has hbar = kB = mass = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp

hbar, kB, c = const.hbar, const.k, const.c
eps0, e = const.epsilon_0, const.e
meV = 1e-3 * e / hbar              # angular frequency of a 1 meV photon

# Rough silicon-carbide-like inputs
eps_inf = 6.7
w_TO, w_LO, damping = 98 * meV, 120 * meV, 0.6 * meV
gap, temp = 10e-9, 300.0
lattice_constant = 0.44e-9
carrier_density, mobility = 1e22, 0.03     # m^-3, m^2/(V s)

step = 0.1 * meV
w_grid = (np.arange(3500) + 0.5) * step


def permittivity(w, width=damping):
    return eps_inf * (w_LO**2 - w**2 - 1j * width * w) / (
        w_TO**2 - w**2 - 1j * width * w)


def bose(w, T):
    return 1 / np.expm1(hbar * w / (kB * T))


def minus_dn_dw(w, T):
    x = hbar * w / (kB * T)
    return hbar / (kB * T) / (4 * np.sinh(x / 2)**2)


def nodes(count, low, high):
    x, weight = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, weight * (high - low) / 2


def kernels(d, width=damping, light_speed=c):
    """Wavevector integrals per frequency; rows are p and s polarization."""
    t, wt = nodes(120, 0, 1)
    kappa, dkappa = 20 * t**2 / d, 40 * t * wt / d
    w = w_grid[:, None]
    eps = permittivity(w, width)
    k0sq = (w / light_speed)**2
    ksq = k0sq + kappa**2
    kz = np.sqrt(eps * k0sq - ksq)
    heat, friction, friction_k = [], [], []
    for factor in (eps, 1.0):
        r = (factor * 1j * kappa - kz) / (factor * 1j * kappa + kz)
        decay = np.exp(-2 * kappa * d)
        trans = 4 * r.imag**2 * decay / abs(1 - r**2 * decay)**2
        base = trans * kappa * dkappa
        heat.append(base.sum(1) / (4 * np.pi**2))
        friction.append((base * ksq).sum(1) / (8 * np.pi**2))
        friction_k.append((base * ksq**1.5).sum(1) / (8 * np.pi**2))
    return np.array(heat), np.array(friction), np.array(friction_k)


def friction_from(kernel, T):
    return hbar * step * np.sum(minus_dn_dw(w_grid, T) * kernel)


def stress_from_sources(v, T1, T2, d):
    """Stress on moving plate 2 from fluctuating sources, electrostatic gap."""
    w = np.concatenate((-w_grid[::-1], w_grid))
    eps1 = permittivity(w)
    r1 = (eps1 - 1) / (eps1 + 1)
    total = 0.0
    for kd, wk in zip(*nodes(48, 0, 15)):
        k = kd / d
        for angle, wa in zip(*nodes(5, 0, np.pi / 2)):
            kx = k * np.cos(angle)
            w2 = w - kx * v
            eps2 = permittivity(w2)
            r2 = (eps2 - 1) / (eps2 + 1)
            s1 = hbar * r1.imag / np.tanh(hbar * w / (2 * kB * T1))
            s2 = hbar * r2.imag / np.tanh(hbar * w2 / (2 * kB * T2))
            decay = np.exp(-kd)
            det = 1 - r1 * r2 * decay**2
            density = 0.0
            for source, a, b in ((s1, 1 / det, -r2 * decay / det),
                                 (s2, -r1 * decay / det, 1 / det)):
                field_x = -1j * kx * (a + b) * np.exp(-kd / 2)
                field_z = k * (a - b) * np.exp(-kd / 2)
                density = density + source / (2 * eps0 * k) * (
                    np.conj(field_x) * field_z).real
            total -= 4 * wa * k * (wk / d) * eps0 * density.sum() * step
    return total / (2 * np.pi)**3


def microscopic_test():
    """Kubo friction of two coupled chains against the transmission formula.

    Each plate has a cosine and a sine surface mode, each ending a chain.
    Sliding rotates the coupling between them; wavevector is 1, kT is 1.
    """
    size, coupling, broad = 500, 0.25, 0.006
    onsite, spring = (1.0, 1.1), (0.5, 0.4)
    matrix = np.zeros((2 * size, 2 * size))
    for i in range(2):
        block = (np.diag(np.full(size, onsite[i] + 2 * spring[i]))
                 - spring[i] * (np.eye(size, k=1) + np.eye(size, k=-1)))
        matrix[i*size:(i+1)*size, i*size:(i+1)*size] = block
    end1, end2 = 0, size
    matrix[end1, end2] = matrix[end2, end1] = -coupling
    square, modes = np.linalg.eigh(matrix)
    freq = np.sqrt(square)
    u, s = modes[end1], modes[end2]
    element = np.outer(u, s) - np.outer(s, u)
    mean = (freq[:, None] + freq[None, :]) / 2
    diff = freq[:, None] - freq[None, :]
    delta = np.exp(-diff**2 / (2 * broad**2)) / (broad * np.sqrt(2 * np.pi))
    slope = 1 / (4 * np.sinh(mean / 2)**2)
    kubo = np.pi / 2 * coupling**2 * np.sum(
        element**2 * slope * delta / np.outer(freq, freq))
    w, weight = nodes(400, np.sqrt(1.1), np.sqrt(2.7))
    response = []
    for i in range(2):
        x = onsite[i] + 2 * spring[i] - w**2
        root = np.sqrt(4 * spring[i]**2 - x**2)
        response.append((x + 1j * root) / (2 * spring[i]**2))
    a1, a2 = response
    single = 4 * coupling**2 * a1.imag * a2.imag
    trans = single / abs(1 - coupling**2 * a1 * a2)**2
    bose_slope = 1 / (4 * np.sinh(w / 2)**2)
    formula = np.sum(weight * bose_slope * trans) / np.pi
    no_multiple = np.sum(weight * bose_slope * single) / np.pi
    return kubo, formula, no_multiple, trans.max()


def carrier_factor(w, k, w_c, diffusion):
    """Surface permittivity over lattice value, drift-diffusion carriers."""
    q = np.sqrt(k**2 + (w_c - 1j * w) / diffusion)
    return (w + 1j * w_c) / (w + 1j * w_c * k / q)


# Microscopic model: dissipation from exact normal modes
kubo, chain_formula, chain_single, chain_max = microscopic_test()
assert abs(kubo / chain_formula - 1) < 0.01
assert abs(chain_single / chain_formula - 1) > 0.1

# Main example and its heat conductance
heat_k, fric_k, fric_kk = kernels(gap)
gamma_p = friction_from(fric_k[0], temp)
gamma_s = friction_from(fric_k[1], temp)
gamma = gamma_p + gamma_s
heat_sum, fric_sum = heat_k.sum(0), fric_k.sum(0)
slope = minus_dn_dw(w_grid, temp)
conductance = hbar / temp * step * np.sum(w_grid**2 * slope * heat_sum)
flux = step * np.sum(hbar * w_grid * heat_sum * (
    bose(w_grid, temp + 0.5) - bose(w_grid, temp - 0.5)))
assert abs(flux / conductance - 1) < 1e-3

# Weighted means of squared momentum and squared frequency
norm = np.sum(slope * heat_sum)
mean_kx2 = np.sum(slope * fric_sum) / norm
mean_w2 = np.sum(slope * w_grid**2 * heat_sum) / norm
mean_k = np.sum(slope * fric_kk.sum(0)) / np.sum(slope * fric_sum)
mean_w = np.sum(slope * fric_sum * w_grid) / np.sum(slope * fric_sum)
band = (w_grid > w_TO) & (w_grid < w_LO)
band_share = np.sum((slope * fric_sum)[band]) / np.sum(slope * fric_sum)

# Stress from sources at finite velocity against the linear coefficient
static_kernel = kernels(gap, light_speed=1e6 * c)[1].sum(0)
gamma_static = friction_from(static_kernel, temp)
gamma_sources = -stress_from_sources(20.0, temp, temp, gap) / 20.0
assert abs(gamma_sources / gamma_static - 1) < 2e-3
hot = 400.0
gamma_hot = friction_from(static_kernel, hot)
gamma_unequal = -stress_from_sources(20.0, hot, temp, gap) / 20.0
gamma_average = (gamma_static + gamma_hot) / 2
assert abs(gamma_unequal / gamma_average - 1) < 2e-3
assert abs(gamma_unequal / gamma_static - 1) > 0.1
fast = 1000.0
fast_ratio = -stress_from_sources(fast, temp, temp, gap) / (
    fast * gamma_static)

# Gap dependence with retardation included
heat_20, fric_20, _ = kernels(2 * gap)
gamma_20 = friction_from(fric_20.sum(0), temp)
assert abs(gamma / gamma_20 / 16 - 1) < 0.01

# Propagating waves between black plates against radiation inertia
w_far = (np.arange(8000) + 0.5) * step
far = hbar / (8 * np.pi**2) * step * np.sum(
    minus_dn_dw(w_far, temp) * 2 * (w_far / c)**4 / 4)
inertia = const.sigma * temp**4 / c**2
assert abs(far / inertia - 1) < 1e-3

# Sensitivity to phonon damping
gamma_damped = friction_from(kernels(gap, 2 * damping)[1].sum(0), temp)

# Carrier surface response against a numerical boundary-value solution
test_w, test_k, test_wc, test_D = 0.7, 1.0, 2.0, 1.0


def carrier_ode(z, y):
    rate = test_k**2 + (test_wc - 1j * test_w) / test_D
    return np.vstack((y[1], test_k**2 * y[0] - y[2], y[3], rate * y[2]))


def carrier_edges(deep, top):
    return np.array([deep[1] - test_k * deep[0], deep[2], top[0] - 1,
                     test_wc * top[1] + test_D * top[3]])


z = np.linspace(-12, 0, 200)
start = np.zeros((4, z.size), dtype=complex)
start[0] = start[1] = np.exp(z)
solution = solve_bvp(carrier_ode, carrier_edges, z, start, tol=1e-5,
                     max_nodes=20000)
assert solution.success
numeric_factor = solution.y[1, -1] / (test_k * solution.y[0, -1])
formula_factor = carrier_factor(test_w, test_k, test_wc, test_D)
assert abs(numeric_factor / formula_factor - 1) < 1e-3

# Friction from light doping, photon energies below 10 meV. Flat bands are
# assumed: the bulk carrier density reaches the surface. A depleted surface
# layer, common in real semiconductors, makes this friction much smaller.
eps_static = permittivity(0.0).real
w_c = e * carrier_density * mobility / (eps0 * eps_static)
diffusion = mobility * kB * temp / e
screening = np.sqrt(diffusion / w_c)
log_w, log_weight = nodes(300, np.log(1e7), np.log(10 * meV))
w_low = np.exp(log_w)[:, None]
kd, wkd = nodes(100, 0, 20)
k_low = kd / gap


def low_friction(factor):
    eps = permittivity(w_low) * factor
    r = (eps - 1) / (eps + 1)
    decay = np.exp(-2 * kd)
    trans = 4 * r.imag**2 * decay / abs(1 - r**2 * decay)**2
    inner = np.sum(trans * k_low**3 * wkd / gap, axis=1)
    w = w_low[:, 0]
    return hbar / (8 * np.pi**2) * np.sum(
        log_weight * w * minus_dn_dw(w, temp) * inner)


gamma_carriers = low_friction(carrier_factor(w_low, k_low, w_c, diffusion))
gamma_low_lattice = low_friction(np.ones((1, kd.size)))

w_surface = np.sqrt((eps_inf * w_LO**2 + w_TO**2) / (eps_inf + 1))
assert abs(permittivity(w_surface, 0.0) + 1) < 1e-9


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("High-frequency permittivity", eps_inf)
show("Static permittivity", eps_static)
show("Transverse phonon energy", w_TO / meV, "meV")
show("Longitudinal phonon energy", w_LO / meV, "meV")
show("Phonon damping", damping / meV, "meV")
show("Surface phonon energy", w_surface / meV, "meV")
show("Gap", gap * 1e9, "nm")
show("Temperature", temp, "K")
show("Thermal energy kT", kB * temp / e * 1e3, "meV")
show("Friction coefficient, evanescent", gamma, "Pa s/m")
show("  p-polarized part", gamma_p, "Pa s/m")
show("  s-polarized part", gamma_s, "Pa s/m")
show("Drag on 1 um^2 at 1 m/s", gamma * 1e-12 * 1e18, "aN")
show("Heat conductance, evanescent", conductance, "W/(m^2 K)")
show("Rms kx, heat-channel weight", np.sqrt(mean_kx2) * 1e-9, "1/nm")
show("Rms photon energy, same weight", np.sqrt(mean_w2) / meV, "meV")
show("Velocity sqrt(h T/friction)",
     np.sqrt(conductance * temp / gamma), "m/s")
show("Friction-weighted mean k", mean_k * 1e-9, "1/nm")
show("Friction-weighted photon energy", mean_w / meV, "meV")
show("Friction share between TO and LO", band_share)
show("Friction at 20 nm", gamma_20, "Pa s/m")
show("Friction ratio 10 nm to 20 nm", gamma / gamma_20)
show("Electrostatic friction, formula", gamma_static, "Pa s/m")
show("Electrostatic friction, sources", gamma_sources, "Pa s/m")
show("Electrostatic friction at 400 K", gamma_hot, "Pa s/m")
show("Plates at 400 K and 300 K, sources", gamma_unequal, "Pa s/m")
show("Average of 400 K and 300 K values", gamma_average, "Pa s/m")
show("Chain model, Kubo friction", kubo, "(model units)")
show("Chain model, transmission formula", chain_formula, "(model units)")
show("Chain model, no multiple reflection", chain_single, "(model units)")
show("Chain model, largest transmission", chain_max)
show("Black-plate propagating friction", far, "Pa s/m")
show("Radiation inertia sigma T^4/c^2", inertia, "Pa s/m")
show("Velocity scale damping/mean k", damping / mean_k, "m/s")
show("Stress over linear law at 1000 m/s", fast_ratio)
show("Lattice constant, rough", lattice_constant * 1e9, "nm")
show("Dispersion scale (mean k * a)^2", (mean_k * lattice_constant)**2)
show("Friction ratio, damping doubled", gamma_damped / gamma)
show("Carrier density, light doping", carrier_density * 1e-6, "cm^-3")
show("Carrier mobility", mobility * 1e4, "cm^2/(V s)")
show("Carrier screening length", screening * 1e9, "nm")
show("Friction below 10 meV, doped", gamma_carriers, "Pa s/m")
show("Friction below 10 meV, undoped", gamma_low_lattice, "Pa s/m")
show("Doped low-energy part over phonon total", gamma_carriers / gamma)
print("OK")
```

Printed output:

```
High-frequency permittivity: 6.7
Static permittivity: 10.05
Transverse phonon energy: 98 meV
Longitudinal phonon energy: 120 meV
Phonon damping: 0.6 meV
Surface phonon energy: 117.4 meV
Gap: 10 nm
Temperature: 300 K
Thermal energy kT: 25.85 meV
Friction coefficient, evanescent: 2.547e-06 Pa s/m
  p-polarized part: 2.547e-06 Pa s/m
  s-polarized part: 5.06e-12 Pa s/m
Drag on 1 um^2 at 1 m/s: 2.547 aN
Heat conductance, evanescent: 9473 W/(m^2 K)
Rms kx, heat-channel weight: 0.1673 1/nm
Rms photon energy, same weight: 116.3 meV
Velocity sqrt(h T/friction): 1.056e+06 m/s
Friction-weighted mean k: 0.3006 1/nm
Friction-weighted photon energy: 117.3 meV
Friction share between TO and LO: 0.9989
Friction at 20 nm: 1.592e-07 Pa s/m
Friction ratio 10 nm to 20 nm: 16
Electrostatic friction, formula: 2.547e-06 Pa s/m
Electrostatic friction, sources: 2.547e-06 Pa s/m
Electrostatic friction at 400 K: 6.221e-06 Pa s/m
Plates at 400 K and 300 K, sources: 4.384e-06 Pa s/m
Average of 400 K and 300 K values: 4.384e-06 Pa s/m
Chain model, Kubo friction: 0.05682 (model units)
Chain model, transmission formula: 0.0568 (model units)
Chain model, no multiple reflection: 0.0792 (model units)
Chain model, largest transmission: 0.7235
Black-plate propagating friction: 5.11e-15 Pa s/m
Radiation inertia sigma T^4/c^2: 5.11e-15 Pa s/m
Velocity scale damping/mean k: 3033 m/s
Stress over linear law at 1000 m/s: 0.941
Lattice constant, rough: 0.44 nm
Dispersion scale (mean k * a)^2: 0.01749
Friction ratio, damping doubled: 0.8571
Carrier density, light doping: 1e+16 cm^-3
Carrier mobility: 300 cm^2/(V s)
Carrier screening length: 37.88 nm
Friction below 10 meV, doped: 5.447e-07 Pa s/m
Friction below 10 meV, undoped: 6.775e-13 Pa s/m
Doped low-energy part over phonon total: 0.2139
OK
```
